# Choosing Bilayer Supercells: Principal Strains, Integer Search and Common Basis Reduction: a numerical check

```python
"""Nearly commensurate bilayer supercells by integer-matrix search.

Result under test: with substrate basis A and film basis B (columns, nm), a
match is an integer pair (M, N), and F = A M (B N)^-1 strains the film onto the
substrate. A COMMON unimodular change (M P, N P) leaves F unchanged; separate
changes do not in general. Hermite forms, Gauss reduction and length windows
give every primitive match within the strain limit exactly once.
Principal strains are the singular values of F minus one; the twist is the
angle of the rotation in F = R U. Determinants of M and N count primitive cells.
"""
import numpy as np
from scipy.constants import elementary_charge
from scipy.linalg import polar
from scipy.optimize import minimize_scalar


def det2(X):
    return X[0, 0] * X[1, 1] - X[0, 1] * X[1, 0]


def hexagonal(a):
    return a * np.array([[1.0, 0.5], [0.0, np.sqrt(3) / 2]])


def hermite_forms(nmax):
    for n in range(1, nmax + 1):
        for r in range(1, n + 1):
            if n % r == 0:
                for q in range(r):
                    yield np.array([[n // r, 0], [q, r]])


def hermite_of(X):
    c, d = X[:, 0].copy(), X[:, 1].copy()
    while d[0] != 0:
        k = c[0] // d[0]
        c, d = d, c - k * d
    if c[0] < 0:
        c = -c
    if d[1] < 0:
        d = -d
    c = c - (c[1] // d[1]) * d
    return np.column_stack([c, d])


def gauss_reduce(T):
    """Unimodular P (determinant 1) such that T P is a reduced basis."""
    P = np.eye(2, dtype=int)
    while True:
        t = T @ P
        if t[:, 1] @ t[:, 1] < (t[:, 0] @ t[:, 0]) * (1 - 1e-10):
            P = P @ np.array([[0, -1], [1, 0]])
            t = T @ P
        mu = (t[:, 0] @ t[:, 1]) / (t[:, 0] @ t[:, 0])
        if abs(mu) <= 0.5 + 1e-9:
            return P
        P = P @ np.array([[1, -int(round(mu))], [0, 1]])


def principal(F):
    """Closed-form stretches and rotation angle for positive determinant."""
    a, b = F[..., 0, 0], F[..., 0, 1]
    c, d = F[..., 1, 0], F[..., 1, 1]
    plus, minus = np.hypot(a + d, c - b), np.hypot(a - d, b + c)
    return (plus + minus) / 2, (plus - minus) / 2, np.arctan2(c - b, a + d)


def deformation(A, B, M, N):
    return A @ M @ np.linalg.inv(B @ N)


def is_primitive(M, N):
    S = np.vstack([M, N])
    minors = [int(S[i, 0] * S[j, 1] - S[i, 1] * S[j, 0])
              for i in range(4) for j in range(i + 1, 4)]
    return np.gcd.reduce(minors) == 1


def rational_map(M, N):
    """M N^-1 as an integer matrix over a common denominator, lowest terms."""
    adj = np.array([[N[1, 1], -N[0, 1]], [-N[1, 0], N[0, 0]]])
    K, d = M @ adj, int(det2(N))
    g = int(np.gcd.reduce([int(x) for x in K.ravel()] + [d]))
    return K // g, d // g


def match_key(M, N):
    K, d = rational_map(M, N)
    return tuple(int(x) for x in K.ravel()) + (d,)


def search(A, B, nmax, eps):
    shortest = np.linalg.norm(A, axis=0).min()
    reach = 2 / np.sqrt(3) * nmax * det2(A) / shortest / (1 - eps)
    box = int(reach * np.linalg.norm(np.linalg.inv(B), axis=1).max()) + 1
    r = np.arange(-box, box + 1)
    pts = np.array(np.meshgrid(r, r, indexing="ij")).reshape(2, -1).T
    pts = pts[np.any(pts != 0, axis=1)]
    xy = pts @ B.T
    length = np.linalg.norm(xy, axis=1)
    found = []
    for H in hermite_forms(nmax):
        M = H @ gauss_reduce(A @ H)
        T = A @ M
        t = np.linalg.norm(T, axis=0)
        first = np.flatnonzero(np.abs(t[0] / length - 1) <= eps + 1e-12)
        second = np.flatnonzero(np.abs(t[1] / length - 1) <= eps + 1e-12)
        if len(first) == 0 or len(second) == 0:
            continue
        i, j = [x.ravel() for x in np.meshgrid(first, second)]
        cross = xy[i, 0] * xy[j, 1] - xy[i, 1] * xy[j, 0]
        i, j = i[cross > 1e-9], j[cross > 1e-9]
        if len(i) == 0:
            continue
        F = T @ np.linalg.inv(np.stack([xy[i], xy[j]], axis=2))
        s1, s2, theta = principal(F)
        worst = np.maximum(np.abs(s1 - 1), np.abs(s2 - 1))
        for k in np.flatnonzero(worst <= eps):
            N = np.column_stack([pts[i[k]], pts[j[k]]])
            if is_primitive(M, N):
                deg = np.degrees(theta[k]) % 60
                found.append(dict(M=M, N=N, F=F[k], s1=s1[k], s2=s2[k],
                                  worst=worst[k], twist=min(deg, 60 - deg),
                                  nA=int(det2(M)), nB=int(det2(N))))
    return found


def brute_force(A, B, nmax, eps):
    """All matches with no reduction and no length windows; film cell listed."""
    ratio, found = det2(A) / det2(B), set()
    for N in hermite_forms(int(nmax * ratio / (1 - eps) ** 2 + 1e-9)):
        reach = (1 + eps) * np.linalg.norm(B @ N, axis=0).max()
        box = int(reach * np.linalg.norm(np.linalg.inv(A), axis=1).max()) + 1
        r = np.arange(-box, box + 1)
        g = np.array(np.meshgrid(r, r, r, r, indexing="ij")).reshape(4, -1)
        d = g[0] * g[3] - g[1] * g[2]
        area = d * ratio / det2(N)
        keep = ((d >= 1) & (d <= nmax) & (area >= (1 - eps) ** 2 - 1e-9)
                & (area <= (1 + eps) ** 2 + 1e-9))
        Ms = g[:, keep].T.reshape(-1, 2, 2)
        if len(Ms) == 0:
            continue
        sv = np.linalg.svd(A @ Ms @ np.linalg.inv(B @ N), compute_uv=False)
        for M in Ms[np.all(np.abs(sv - 1) <= eps, axis=1)]:
            found.add(match_key(M, N))
    return found


# Point group of a hexagonal lattice as integer matrices in its own basis.
ROT, MIR = np.array([[0, -1], [1, 1]]), np.array([[0, 1], [1, 0]])
GROUP = [np.linalg.matrix_power(ROT, k) @ m
         for k in range(6) for m in (np.eye(2, dtype=int), MIR)]
PAIRS = [(u, v) for u in GROUP for v in GROUP if det2(u) == det2(v)]
LEFT = np.array([p[0] for p in PAIRS])
RIGHT = np.array([p[1] for p in PAIRS])


def symmetry_images(M, N):
    K, d = rational_map(M, N)
    return {tuple(int(x) for x in row) + (d,)
            for row in (LEFT @ K @ RIGHT).reshape(-1, 4)}


def rank_distinct(matches):
    orbits = {}
    for c in matches:
        key = min(symmetry_images(c["M"], c["N"]))
        if key in orbits:
            o = orbits[key]
            assert abs(o["s1"] - c["s1"]) < 1e-9
            assert abs(o["s2"] - c["s2"]) < 1e-9
            assert abs(o["twist"] - c["twist"]) < 1e-5
        else:
            orbits[key] = dict(c, key=key)
    return sorted(orbits.values(),
                  key=lambda c: (round(c["worst"], 9), c["nA"], c["key"]))


def registry_mean(A, B, M, N, offset, width):
    """Mean Gaussian overlap of all film sites in one cell with the substrate."""
    F, d = deformation(A, B, M, N), int(det2(N))
    corners = np.array([[0, 0], N[:, 0], N[:, 1], N[:, 0] + N[:, 1]])
    lo, hi = corners.min(axis=0), corners.max(axis=0)
    n = np.array(np.meshgrid(np.arange(lo[0], hi[0] + 1),
                             np.arange(lo[1], hi[1] + 1))).reshape(2, -1)
    adj = np.array([[N[1, 1], -N[0, 1]], [-N[1, 0], N[0, 0]]])
    frac = adj @ n
    n = n[:, np.all((frac >= 0) & (frac < d), axis=0)]
    assert n.shape[1] == d
    x = np.linalg.inv(A) @ (F @ B @ n + offset[:, None])
    x = x - np.floor(x)
    total = 0.0
    for i in range(-2, 4):
        for j in range(-2, 4):
            r = A @ (x - np.array([[i], [j]]))
            total += np.exp(-(r ** 2).sum(axis=0) / width ** 2).sum()
    return total / d


# ---------------- inputs: rough values for MoS2 on graphene ----------------
a_sub, b_film = 0.246, 0.316             # lattice constants, nm
n_max, eps = 40, 0.03
Y_film, nu_film = 120.0, 0.25            # 2D Young modulus N/m, Poisson ratio
Y_sub, nu_sub = 340.0, 0.17
T_room, T_growth, alpha_film = 300.0, 1000.0, 7e-6   # K, K, 1/K
db = 0.001                               # lattice-constant uncertainty, nm
registry_meV = 5.0                       # registry energy per MoS2 unit
A, B = hexagonal(a_sub), hexagonal(b_film)


def energy_density(e1, e2):
    return (Y_film / (2 * (1 - nu_film ** 2))
            * (e1 ** 2 + e2 ** 2 + 2 * nu_film * e1 * e2))


def per_unit_meV(w):
    return w * det2(B) * 1e-18 / elementary_charge * 1e3


# ---------------- completeness against brute force ----------------
brute_counts = []
for film in (B, np.diag([0.33, 0.44])):
    fast = [match_key(c["M"], c["N"]) for c in search(A, film, 9, 0.10)]
    slow = brute_force(A, film, 9, 0.10)
    assert len(fast) == len(set(fast)) and len(slow) > 0
    assert set(fast) == slow
    brute_counts.append(len(slow))

# ---------------- full search and its tests ----------------
for u in GROUP:
    S = A @ u @ np.linalg.inv(A)
    assert np.allclose(S.T @ S, np.eye(2), atol=1e-12)
classes = search(A, B, n_max, eps)
keys = {match_key(c["M"], c["N"]) for c in classes}
assert len(keys) == len(classes)
ranked = rank_distinct(classes)
for c in ranked:
    assert symmetry_images(c["M"], c["N"]) <= keys

angles = np.linspace(0, np.pi, 20001)
rays = np.array([np.cos(angles), np.sin(angles)])
W = np.array([[3, 2], [4, 3]])           # unimodular, makes a skewed cell
coef = np.array(np.meshgrid(np.arange(-15, 16),
                            np.arange(-15, 16))).reshape(2, -1)
coef = coef[:, np.any(coef != 0, axis=0)]
for c in ranked:
    M, N, F, s1, s2 = c["M"], c["N"], c["F"], c["s1"], c["s2"]
    assert np.allclose(np.linalg.svd(F, compute_uv=False), [s1, s2], atol=1e-10)
    R, U = polar(F)
    turn = np.degrees(np.arctan2(R[1, 0], R[0, 0])) % 60
    assert abs(min(turn, 60 - turn) - c["twist"]) < 1e-5
    stretch = np.linalg.norm(F @ rays, axis=0)
    assert abs(stretch.max() - s1) < 1e-7 and abs(stretch.min() - s2) < 1e-7
    area_ratio = c["nA"] * det2(A) / (c["nB"] * det2(B))
    assert abs(s1 * s2 - area_ratio) < 1e-10
    assert c["worst"] >= abs(np.sqrt(area_ratio) - 1) - 1e-10
    # coincidence sites counted directly: a primitive cell holds exactly one
    K, d = rational_map(M, N)
    g = np.array(np.meshgrid(np.arange(d), np.arange(d))).reshape(2, -1)
    hits = np.all((K @ g) % d == 0, axis=0).sum()
    assert hits * c["nB"] == d * d
    # the film cell paired with a reduced substrate cell is nearly reduced
    lengths = np.linalg.norm(B @ N, axis=0)
    assert (lengths.prod() <= s1 / s2 * 2 / np.sqrt(3) * c["nB"] * det2(B)
            * (1 + 1e-8))
    # reduction of a skewed cell: shortest vector and unchanged match
    P = gauss_reduce(A @ M @ W)
    explicit = np.linalg.norm(A @ M @ W @ coef, axis=0).min()
    assert abs(np.linalg.norm((A @ M @ W @ P)[:, 0]) - explicit) < 1e-8
    assert np.allclose(deformation(A, B, M @ W @ P, N @ W @ P), F, atol=1e-10)
    assert np.array_equal(hermite_of(M @ W @ P), hermite_of(M))
    assert np.array_equal(hermite_of(N @ W @ P), hermite_of(N))
    # elastic energy from stress times strain
    E = U - np.eye(2)
    stress = (Y_film / (1 - nu_film ** 2)
              * ((1 - nu_film) * E + nu_film * np.trace(E) * np.eye(2)))
    assert abs(0.5 * (stress * E).sum() - energy_density(s1 - 1, s2 - 1)) < 1e-10

# observable that knows only the atoms: same in compact and skewed cells
M54, N54 = 5 * np.eye(2, dtype=int), 4 * np.eye(2, dtype=int)
shift = np.array([0.013, 0.021])
compact = registry_mean(A, B, M54, N54, shift, 0.02)
skewed = registry_mean(A, B, M54 @ W, N54 @ W, shift, 0.02)
assert abs(compact - skewed) < 1e-10
assert abs(compact - registry_mean(A, B, M54, N54, 0 * shift, 0.02)) > 1e-3
s_bad = np.linalg.svd(deformation(A, B, M54, N54 @ W), compute_uv=False)
assert np.abs(s_bad - 1).max() > eps

# separate reduction of the two superlattices
failures = []
for c in classes:
    HA, HB = hermite_of(c["M"]), hermite_of(c["N"])
    Fs = deformation(A, B, HA @ gauss_reduce(A @ HA), HB @ gauss_reduce(B @ HB))
    sv = np.linalg.svd(Fs, compute_uv=False)
    false_strain = np.abs(sv - 1).max()
    if false_strain > eps:
        failures.append((c["worst"], c["nA"], c["nB"], false_strain))
assert len(failures) > 0
example = min(failures)

# ---------------- neglected effects ----------------
best = ranked[0]
key54 = min(symmetry_images(M54, N54))
rank54 = [c["key"] for c in ranked].index(key54)
cell54 = ranked[rank54]
expansion = 1 + alpha_film * (T_growth - T_room)
hot = rank_distinct(search(A, B * expansion, n_max, eps))
hot_keys = [c["key"] for c in hot]
hot_rank = hot_keys.index(best["key"])
assert abs(hot[hot_rank]["s1"] - best["s1"] / expansion) < 1e-10

K_film, K_sub = Y_film / (2 * (1 - nu_film)), Y_sub / (2 * (1 - nu_sub))
L_film, L_sub = 4 * b_film, 5 * a_sub
share = K_sub / (K_film + K_sub)


def shared_energy(L):
    return (K_film * L_film ** 2 * (L / L_film - 1) ** 2
            + K_sub * L_sub ** 2 * (L / L_sub - 1) ** 2)


opt = minimize_scalar(shared_energy, bracket=(L_sub, L_film))
assert abs(opt.fun / shared_energy(L_sub) - share) < 1e-6
assert abs((opt.x - L_film) / (L_sub - L_film) - share) < 1e-5
hold = np.sqrt(registry_meV / per_unit_meV(energy_density(1.0, 1.0)))
e54 = cell54["s1"] - 1
green = (cell54["s1"] ** 2 - 1) / 2

# ---------------- printed numbers ----------------


def row(c):
    w = per_unit_meV(energy_density(c["s1"] - 1, c["s2"] - 1))
    return (f"{c['nA']:3d} {c['nB']:3d} {2*c['nA']+3*c['nB']:4d} "
            f"{c['nA']*det2(A):6.3f} {c['twist']:6.2f} "
            f"{100*(c['s1']-1):7.3f} {100*(c['s2']-1):7.3f} {w:7.3f}")


print(f"graphene, MoS2 lattice constants: {a_sub}, {b_film} nm")
print(f"primitive areas: {det2(A):.5f}, {det2(B):.5f} nm^2")
print(f"limits: {n_max} graphene cells, strain {100*eps:.1f} %")
print(f"MoS2 2D modulus {Y_film} N/m, Poisson ratio {nu_film}")
print(f"graphene 2D modulus {Y_sub} N/m, Poisson ratio {nu_sub}")
print(f"brute-force test (9 cells, 10 %): {brute_counts[0]} hexagonal,"
      f" {brute_counts[1]} rectangular matches, all found")
print(f"substrate superlattices listed: {sum(1 for _ in hermite_forms(n_max))}")
print(f"primitive matches: {len(classes)}; distinct by symmetry: {len(ranked)}")
header = "nA nB atoms area/nm^2 twist/deg e1/% e2/% energy/(meV per MoS2)"
print("Lowest strain first: " + header)
for c in ranked[:6]:
    print(row(c))
print("Cells better than every smaller cell: same columns")
record = np.inf
for c in sorted(ranked, key=lambda c: (c["nA"], c["worst"])):
    if c["worst"] < record - 1e-9:
        record = c["worst"]
        print(row(c))
M, N, F = best["M"], best["N"], best["F"]
print(f"winner M rows {M.tolist()}, N rows {N.tolist()}")
print("winner F rows", [[round(float(x), 6) for x in r] for r in F])
print(f"winner stretches {best['s1']:.6f}, {best['s2']:.6f};"
      f" rotation {np.degrees(principal(F)[2]):.3f} deg")
print("winner substrate cell edges",
      np.round(np.linalg.norm(A @ M, axis=0), 4), "nm")
P = gauss_reduce(A @ M @ W)
print(f"common skew W rows {W.tolist()}")
print(f"skewed M rows {(M @ W).tolist()}, N rows {(N @ W).tolist()}")
print("skewed substrate cell edges",
      np.round(np.linalg.norm(A @ M @ W, axis=0), 4), "nm")
print(f"reducing P rows {P.tolist()}")
print(f"reduced M rows {(M @ W @ P).tolist()}, N rows {(N @ W @ P).tolist()}")
change = np.abs(deformation(A, B, M @ W @ P, N @ W @ P) - F).max()
print(f"largest change in F after skew and reduction: {change:.1e}")
print(f"separate reduction (ties broken as here) loses {len(failures)} of {len(classes)} matches")
print(f"example nA={example[1]}, nB={example[2]}: true worst strain"
      f" {100*example[0]:.3f} %, false {100*example[3]:.1f} %")
print(f"5x5 on 4x4: rank {rank54+1}, strain {100*e54:.3f} %,"
      f" energy {per_unit_meV(energy_density(e54, e54)):.2f} meV per MoS2")
print(f"5x5 on 4x4 registry mean, compact and skewed:"
      f" {compact:.8f}, {skewed:.8f}")
aligned = next(c for c in ranked if c["twist"] < 1.0)
print("best with twist below 1 deg: " + row(aligned))
print(f"growth {T_growth} K, room {T_room} K, MoS2 expansion {alpha_film} /K")
print(f"film expansion to growth, substrate fixed: {100*(expansion-1):.3f} %")
print(f"room winner at growth: rank {hot_rank+1},"
      f" worst strain {100*hot[hot_rank]['worst']:.3f} %")
print("growth winner: " + row(hot[0]))
print(f"lattice uncertainty {db} nm shifts strain by {100*db/b_film:.3f} %")
print(f"compliant graphene: film keeps {100*share:.1f} % of 5x5/4x4 misfit")
print(f"shared 5x5/4x4 cell edge {opt.x:.4f} nm;"
      f" strains film {100*(opt.x/L_film-1):.3f} %,"
      f" graphene {100*(opt.x/L_sub-1):.3f} %")
print(f"Green minus stretch strain, 5x5/4x4: {100*(green-e54):.4f} %")
print(f"registry energy {registry_meV} meV per MoS2 holds"
      f" at most {100*hold:.3f} % equal biaxial strain on rigid graphene")
print("success")
```

Printed output:

```
graphene, MoS2 lattice constants: 0.246, 0.316 nm
primitive areas: 0.05241, 0.08648 nm^2
limits: 40 graphene cells, strain 3.0 %
MoS2 2D modulus 120.0 N/m, Poisson ratio 0.25
graphene 2D modulus 340.0 N/m, Poisson ratio 0.17
brute-force test (9 cells, 10 %): 12 hexagonal, 6 rectangular matches, all found
substrate superlattices listed: 1342
primitive matches: 414; distinct by symmetry: 19
Lowest strain first: nA nB atoms area/nm^2 twist/deg e1/% e2/% energy/(meV per MoS2)
 31  19  119  1.625  27.64  -0.562  -0.562   2.728
 31  19  119  1.625  14.46  -0.562  -0.562   2.728
 21  13   81  1.101  24.79  -1.057  -1.057   9.645
 21  13   81  1.101   3.00  -1.057  -1.057   9.645
 27  16  102  1.415  30.00   1.128   1.128  10.982
 12   7   45  0.629  10.89   1.927   1.927  32.071
Cells better than every smaller cell: same columns
  7   4   26  0.367  19.11   2.983   2.983  76.864
 12   7   45  0.629  10.89   1.927   1.927  32.071
 21  13   81  1.101  24.79  -1.057  -1.057   9.645
 31  19  119  1.625  27.64  -0.562  -0.562   2.728
winner M rows [[1, -6], [5, 1]], N rows [[3, -5], [2, 3]]
winner F rows [[0.880913, -0.461284], [0.461284, 0.880913]]
winner stretches 0.994379, 0.994379; rotation 27.638 deg
winner substrate cell edges [1.3697 1.3697] nm
common skew W rows [[3, 2], [4, 3]]
skewed M rows [[-21, -16], [19, 13]], N rows [[-11, -9], [18, 13]]
skewed substrate cell edges [4.9384 3.6238] nm
reducing P rows [[-1, 2], [1, -3]]
reduced M rows [[5, 6], [-6, -1]], N rows [[2, 5], [-5, -3]]
largest change in F after skew and reduction: 1.1e-16
separate reduction (ties broken as here) loses 66 of 414 matches
example nA=31, nB=19: true worst strain 0.562 %, false 72.2 %
5x5 on 4x4: rank 16, strain -2.690 %, energy 62.49 meV per MoS2
5x5 on 4x4 registry mean, compact and skewed: 0.01580584, 0.01580584
best with twist below 1 deg:  25  16   98  1.310   0.00  -2.690  -2.690  62.485
growth 1000.0 K, room 300.0 K, MoS2 expansion 7e-06 /K
film expansion to growth, substrate fixed: 0.490 %
room winner at growth: rank 2, worst strain 1.047 %
growth winner:  27  16  102  1.415  30.00   0.635   0.635   3.477
lattice uncertainty 0.001 nm shifts strain by 0.316 %
compliant graphene: film keeps 71.9 % of 5x5/4x4 misfit
shared 5x5/4x4 cell edge 1.2395 nm; strains film -1.934 %, graphene 0.776 %
Green minus stretch strain, 5x5/4x4: 0.0362 %
registry energy 5.0 meV per MoS2 holds at most 0.761 % equal biaxial strain on rigid graphene
success
```
